# Phonon-induced gap shifts from paired displacements and multiplet averages

In a 16-atom periodic cell of a model semiconductor, displace each vibrational mode by $+h$ and $-h$, take the gap between the highest valence and lowest conduction level, and form its second difference. The zero-point gap shift comes out as $-5949$ meV for $h=0.02$ and $-11881$ meV for $h=0.01$. Halving the step doubles the answer. If the three levels at the valence edge are averaged first, the same procedure gives $-10.4$ meV and settles down as $h$ shrinks. Why one converges and the other diverges determines most of the design.

## What is being calculated

The volume is clamped, the nuclei are harmonic, and the electrons follow them adiabatically. For mode $\nu$ with frequency $\omega_\nu$ and unit mass-weighted eigenvector $e_{i\nu}$, atom $i$ of mass $M_i$ moves by

$$u_i=\sum_\nu\sqrt{\frac{\hbar}{M_i\omega_\nu}}\,e_{i\nu}x_\nu .$$

The potential energy of one mode is $\tfrac12\omega_\nu^2\sum_iM_i|u_i|^2=\tfrac12\hbar\omega_\nu x_\nu^2$, so its Hamiltonian is $\tfrac12\hbar\omega_\nu(p_\nu^2+x_\nu^2)$. An oscillator has half its mean energy $\hbar\omega_\nu(n_\nu+\tfrac12)$ in the potential, hence

$$\langle x_\nu^2\rangle=n_\nu+\tfrac12,\qquad n_\nu=\frac1{e^{\hbar\omega_\nu/kT}-1}.$$

For a smooth gap function $g$,

$$g(x)=g_0+\sum_\nu a_\nu x_\nu+\tfrac12\sum_{\nu\mu}b_{\nu\mu}x_\nu x_\mu+\dots$$

Since $\langle x_\nu\rangle=0$, and $\langle x_\nu x_\mu\rangle=0$ for $\nu\ne\mu$, the diagonal quadratic terms alone survive at second order. With $c_\nu=b_{\nu\nu}/2$,

$$\Delta g(T)=\sum_\nu c_\nu\left(n_\nu+\tfrac12\right).$$

The three uniform translations are omitted. A pair of displacements removes the odd terms:

$$g(h)+g(-h)-2g_0=g''h^2+\tfrac1{12}g''''h^4+\dots$$

$$c_\nu(h)=\frac{g(h)+g(-h)-2g_0}{2h^2}=c_\nu+\frac{g''''}{24}h^2+\dots$$

All of this assumes that $g$ is smooth, which the raw gap is not.

## The model crystal

The crystal is zincblende with bond length $d_0=0.245$ nm. Each atom carries one s and three p orbitals, at $-8.3$ and $1.0$ eV on the anion and $-2.7$ and $3.7$ eV on the cation. Nearest-neighbour hoppings are $V_{ss}=-1.6$, $V_{sp}=1.9$ (anion s) and $2.5$ (cation s), $V_\sigma=3.0$ and $V_\pi=-0.75$ eV. They turn with the bond and vary as $d^{-2}$. The lattice energy is

$$\frac{3\alpha}{8d_0^2}\sum_{\rm bonds}(d^2-d_0^2)^2+\frac{3\beta}{8d_0^2}\sum_{\rm angles}\left(\mathbf d\cdot\mathbf d'+\tfrac13d_0^2\right)^2,$$

with $\alpha=35$ N/m, $\beta=8$ N/m and masses of 75 and 70 u.

At zero wavevector the four bonds add to $S=4V_{ss}=-6.4$ eV between s orbitals and $P=\tfrac43(V_\sigma+2V_\pi)=2.0$ eV between like p orbitals. The conduction edge is the upper s combination and the valence edge the lower p triplet:

$$g_0=\left[-5.5+\sqrt{2.8^2+S^2}\right]-\left[2.35-\sqrt{1.35^2+P^2}\right]=1.4857+0.0630=1.5487\ \text{eV}.$$

## Why the raw edge fails

To first order, a mode acts inside the triplet as a $3\times3$ matrix $Kx$. Let its largest and smallest eigenvalues be $k_{\max}$ and $k_{\min}$. The top valence level rises by $k_{\max}h$ at $+h$ and by $-k_{\min}h$ at $-h$. If the mode splits the triplet, the sum of the two is not zero, so the raw gap has a cusp, and its paired coupling is

$$c^{\rm raw}(h)=-\frac{k_{\max}-k_{\min}}{2h}+\text{const}.$$

Symmetry gives $K$ for the zone-centre optical mode. Let the two sublattices move along the cube axis $x$. The twofold rotation about $x$ forbids elements linking $p_x$ to $p_y$ or $p_z$. A mirror exchanging $y$ and $z$ makes $K_{yy}=K_{zz}$. The fourfold rotation-reflection about $x$ reverses the displacement, so $K_{xx}=-K_{xx}=0$ and $K_{yy}=-K_{zz}=0$. What remains is $K_{yz}=\kappa$, with eigenvalues $\kappa,0,-\kappa$. Each such mode contributes $-\kappa/h$ to $c^{\rm raw}$, and three of them, along the three cube axes and with $n+\tfrac12=\tfrac12$, contribute $-1.5\,\kappa/h$ to the zero-point sum. The three modes are degenerate, so an eigensolver may return other directions. Along a body diagonal the eigenvalues are $2\kappa/\sqrt3$ and twice $-\kappa/\sqrt3$, and that one mode contributes $-0.87\,\kappa/h$ to $c^{\rm raw}$ instead of $-\kappa/h$. The raw sum thus depends even on the choice of basis; the cube-axis value is assumed here.

The two raw results differ by $5932$ meV while $1/h$ changes by 50, so the coefficient is $118.6$ meV and $\kappa=79$ meV. A second value of $\kappa$, which does not depend on the choice of basis, appears below and agrees with this one. The agreement does not single out the cube axes: any direction lying in a cube face also has eigenvalues $\kappa,0,-\kappa$, while randomly rotated bases give coefficients between about 113 and 119 meV.

## Why the average works

Consider the summed energy of a multiplet $M$ that stays separated from all other levels. For a moment, split its levels slightly and choose states that diagonalize $H$. Ordinary second-order perturbation theory gives

$$\frac{d^2}{dx^2}\sum_{i\in M}\varepsilon_i=\sum_{i\in M}\langle i|H''|i\rangle+2\sum_{i\in M}\sum_{m\neq i}\frac{|\langle m|H'|i\rangle|^2}{\varepsilon_i-\varepsilon_m}.$$

If $m$ is also in $M$, the pair $(i,m)$ appears twice with equal numerators and opposite denominators, and cancels. The dangerous terms are gone before the splitting is taken to zero, leaving

$$\frac{d^2}{dx^2}\sum_{i\in M}\varepsilon_i=\sum_{i\in M}\langle i|H''|i\rangle+2\sum_{i\in M}\sum_{m\notin M}\frac{|\langle m|H'|i\rangle|^2}{\varepsilon_i-\varepsilon_m}.$$

So $g$ is defined as the conduction singlet minus the mean of the valence triplet. The formula also gives $c_\nu$ without displaced diagonalizations. In a 54-atom cell, couplings from pairs at $h=0.1$ differ from it by at most $1.0\times10^{-5}$ of the largest coupling.

The condition is isolation. If a displacement carries another level into the triplet, counting "the top three levels" no longer follows the same subspace. In the undisplaced 54-atom cell the nearest other level is at least 1.05 eV away.

## Phonon multiplets

The averaged gap is unchanged by every symmetry operation of the crystal, so the matrix $b_{\nu\mu}$ commutes with those operations. Within a set of modes that symmetry cannot split further, a symmetric matrix with this property is a multiple of the identity. All members of the set therefore have the same $c$, whatever orthonormal basis the eigensolver returned.

The 45 modes of the 16-atom cell form nine sets:

| $\hbar\omega$ (meV) | modes | $c$ (meV) |
|---:|---:|---:|
| 10.73 | 8 | 0.009 |
| 15.17 | 6 | 0.147 |
| 24.97 | 4 | −0.790 |
| 26.64 | 3 | −0.506 |
| 27.57 | 3 | −0.563 |
| 28.09 | 4 | 0.039 |
| 31.77 | 6 | −0.013 |
| 33.53 | 8 | −2.149 |
| 35.21 | 3 | 0.565 |

The largest spread within a set, from the perturbation formula, is below $10^{-7}$ meV. Nine pairs could thus replace 45. At finite $h$ the quartic terms can depend on direction within a set; averaging its members can reduce this dependence but need not remove it.

Multiplying each $c$ by its number of modes and adding gives $-20.83$ meV, and half of that is the zero-point shift, $-10.4$ meV. The eightfold set at 33.53 meV supplies $\tfrac12\times8\times(-2.149)=-8.6$ meV of it.

At 300 K, $kT=25.9$ meV and the Bose factors raise the shift to $-18.7$ meV. In the high-temperature limit $n+\tfrac12\to kT/\hbar\omega$, and the table gives $kT\sum_\nu c_\nu/\hbar\omega_\nu=-16.6$ meV. The next term of the expansion, $\hbar\omega/12kT$, adds $-2.1$ meV and accounts for nearly all the difference. At low temperature the occupations vanish and the zero-point value remains.

The mode sum can be tested without treating modes separately. All 45 were displaced together, with amplitudes proportional to their thermal widths and 64 sign patterns chosen so that every cross product $x_\nu x_\mu$ averages to zero. At 0.02 of the thermal amplitude, with each pattern also reversed, the rescaled average is $-18.683$ meV against $-18.684$ meV from the sum.

## How large a displacement?

Truncation favours a small step and rounding a large one. The table shows the zero-point shift in meV; in the last column the levels were first rounded to $\delta=10^{-5}$ eV, as if read from a file of limited precision.

| $h$ | full precision | rounded levels |
|---:|---:|---:|
| 1.6 | −10.346 | −10.39 |
| 0.8 | −10.398 | −10.54 |
| 0.4 | −10.411 | −11.27 |
| 0.2 | −10.414 | −13.38 |
| 0.1 | −10.415 | −23.00 |

Against the perturbation result of $-10.4152$ meV, the full-precision error falls by a factor 3.997 between $h=0.2$ and $0.1$, as the $h^2$ law requires. It is $Ah^2$ with $A\approx0.027$ meV.

Rounding moves each level by at most $\delta/2$ and each gap by at most $\delta$. The numerator of $c$ is then wrong by at most $4\delta$, $c$ by $2\delta/h^2$, and the zero-point sum over $\mathcal N$ modes by $\mathcal N\delta/h^2$. This bound is 45 meV at $h=0.1$; the actual change is 12.6 meV.

Most of that change has one source. The undisplaced levels $1.4856997$ and $-0.0629857$ eV round to $1.48570$ and $-0.06299$ eV, which makes $g_0$ too large by $0.0046$ meV. This error enters every mode with the same sign and shifts the sum by $-45\times0.0046/(2h^2)$ meV, or $-10.4$ meV at $h=0.1$. The reference calculation therefore needs especially tight self-consistency and full output precision. Its basis, cutoff and $k$-mesh must stay the same as in the displaced calculations, because changing them for the reference alone would shift $g_0$ and put the same kind of error into every mode.

Minimizing $Ah^2+\mathcal N\delta/h^2$ requires $2Ah=2\mathcal N\delta/h^3$, so

$$h_{\rm best}=\left(\frac{\mathcal N\delta}{A}\right)^{1/4}=\left(\frac{0.45}{0.027}\right)^{1/4}\approx2.0 .$$

This step balances a worst case and is not a universal choice. Here it exceeds the thermal width of the optical mode at 300 K, $\sqrt{0.844}=0.92$. With better-converged levels a smaller step is both possible and safer for isolation.

Step convergence does not show that the quadratic theory suffices. In the 16-atom cell, Gaussian sampling of all modes at 300 K gives a contribution beyond second order of $+0.76\pm0.04$ meV, about 4% of that cell's shift. Single-mode pairs cannot see quartic terms such as $x_\nu^2x_\mu^2$. How much of the contribution comes from these cross terms was not determined.

## What the average leaves out

Linear coupling inside the triplet has been discarded, not shown to be small. Removing an electron gives a hole with coupling $-Kx$. At zero temperature, second-order perturbation theory with $\langle1|x|0\rangle=1/\sqrt2$ lowers its energy by $K^2/(2\hbar\omega)$. At finite temperature emission carries $n+1$ and absorption $-n$, so the sum is unchanged. Averaged over the triplet, the gap changes by

$$\Delta g_{\rm in}=-\sum_\nu\frac{\operatorname{tr}K_\nu^2}{6\hbar\omega_\nu}.$$

This is $-177.7$ meV for 16 atoms. With $\operatorname{tr}K^2=2\kappa^2$ for each of three optical modes, the sum is $-\kappa^2/\hbar\omega$, so $\kappa=\sqrt{177.7\times35.21}=79$ meV, in agreement with the raw-edge divergence. Since $\kappa$ exceeds $\hbar\omega$, the second-order energy is a scale and not a reliable shift.

In a crystal the term belongs to the finite cell. Translational symmetry lets only zero-wavevector modes couple the triplet linearly to itself, and their squared amplitude per atom falls as the inverse number of primitive cells. From 8 to 27 primitive cells the term drops to $-52.6$ meV, a ratio of 3.38 against $27/8=3.375$. In a nonlinear molecule or small cluster whose edge level is degenerate by symmetry there is no such limit: the coupling is a real Jahn–Teller effect, and the averaged quadratic sum does not describe the level.

## The result and its cell-size error

For the 54-atom cell, with 159 modes and $h=0.1$, the gap shift is $-12.5$ meV at 0 K, $-24.7$ meV at 300 K and $-31.5$ meV at 400 K. The mean slope between the last two is $(-31.53+24.70)/100=-0.068$ meV/K. These are converged in $h$, but not in cell size. For cells of $N^3$ primitive cells:

| $N$ | atoms | 0 K (meV) | 300 K (meV) |
|---:|---:|---:|---:|
| 1 | 2 | 6.8 | 11.4 |
| 2 | 16 | −10.4 | −18.7 |
| 3 | 54 | −12.5 | −24.7 |
| 4 | 128 | −13.6 | −28.0 |
| 5 | 250 | −14.4 | −30.1 |

The smallest cell even has the wrong sign. The slow tail can be understood from long wavelengths. An optical mode of small wavevector $q$ links the triplet to states only $\propto q^2$ away, with a matrix element that stays finite, so its coupling grows as $1/q^2$. The region of radius $\propto1/N$ that the cell fails to sample contributes $\int q^2\,dq/q^2\propto1/N$. At 300 K long acoustic modes add a tail of the same form. Their squared matrix element is $\propto q^2/\omega\propto q$, division by the level spacing makes the coupling grow as $1/q$, and the occupation $kT/\hbar\omega$ supplies another $1/q$. Straight lines in $1/N$ through $N=3,4$ and $N=4,5$ give $-16.9$ and $-17.5$ meV at 0 K, and $-37.9$ and $-38.7$ meV at 300 K. These limits still drift with cell size: the line through $N=10$ and $20$ gives about $-18.0$ meV at 0 K and $-39.5$ meV at 300 K. Taken at face value, the 54-atom result misses more than a third of the 300 K shift.

The static denominators must also fail once $q^2$ brings the levels within a phonon energy of each other. Keeping $\hbar\omega$ in them changes the 54-atom zero-point shift by only $+0.4$ meV; larger cells probe smaller denominators, and the change grows to about $+1.3$ meV at $N=20$ and $+1.5$ meV at $N=30$. With it included, the zero-point shift levels off near $-16$ meV ($-15.8$ meV at $N=20$, $-15.9$ meV at $N=30$). Part of the $1/N$ tail, and about 2 meV of the $-18.0$ meV limit, thus comes from the static denominators.

## Beside a real semiconductor

The parameters are round values in the rough regime of GaAs. The model's electron mass, 0.12 of the free mass, is well above the real value of roughly 0.07. The gap of GaAs falls near room temperature by roughly 0.5 meV/K, several times the model's slope (0.07 meV/K for 54 atoms, about 0.11 meV/K when extrapolated to large cells), so the model serves to test the scheme and not to predict that material. A real crystal is also free to expand, whereas the volume here is clamped. Because hoppings scale as $d^{-2}$, the gap changes per unit linear strain by $-2(S^2/6.986+P^2/2.413)=-15.0$ eV. A rough constant expansion of $6\times10^{-6}$ per kelvin over 300 K then adds $-27$ meV, comparable with the phonon term itself. This overstates the change from 0 K, since expansion weakens on cooling, and a film held by its substrate expands differently.

Polar coupling is absent from the short-range model. A carrier of mass $m$ at its band edge can virtually emit a long-wavelength optical phonon with squared matrix element $e^2\hbar\omega\,\eta/(2\epsilon_0Vq^2)$, where $V$ is the volume and $\eta=1/\epsilon_\infty-1/\epsilon_s$. Integrating over $q$ gives

$$\Delta E=-\frac{e^2\hbar\omega\,\eta}{4\pi^2\epsilon_0}\int_0^\infty\frac{dq}{\hbar\omega+\hbar^2q^2/2m}=-\frac{e^2\eta}{8\pi\epsilon_0}\sqrt{\frac{2m\omega}{\hbar}} .$$

For rough dielectric constants of 11 and 13, an electron mass of 0.12 and a hole mass of 0.44, electron and hole together lower the gap by about 10 meV at 0 K, comparable with the short-range result. The hole mass is that of the heavy band along a cube axis; the heaviest band reaches about 1.5 along a face diagonal, so a single hole mass gives only a rough size. A spin-orbit splitting of 0.35 eV, with the average taken over the upper quartet, changes the 54-atom shift by about $-1$ meV. That small value does not carry over to larger cells: at $N=14$ the change is about $+3$ meV at 0 K and $+7$ meV at 300 K.

## Computed values

```
bond length 0.245 nm; springs 35.0, 8.0 N/m; masses 75.0, 70.0 u
on-site s,p: anion [-8.3  1. ] eV, cation [-2.7  3.7] eV
hoppings ss, sA-pC, pA-sC, pp-sigma, pp-pi: -1.6, 1.9, 2.5, 3.0, -0.75 eV
static gap: 1.5487 eV; zone-centre optical phonon: 35.21 meV
54-atom cell, multiplets isolated by at least 1.053 eV
<x^2> of optical mode at 300 K: grid 0.8443, Bose 0.8444
16-atom cell: phonon energy (meV), degeneracy, mean c at h=0.1 (meV)
   10.730   8     0.0087
   15.173   6     0.1465
   24.966   4    -0.7898
   26.639   3    -0.5062
   27.574   3    -0.5625
   28.090   4     0.0389
   31.768   6    -0.0125
   33.530   8    -2.1486
   35.205   3     0.5649
largest spread of c inside a phonon multiplet: 6.5e-08 meV
zero-point shift, sum over states, 16 atoms: -10.4152 meV
h, zero-point shift (meV), same with levels rounded to 1e-05 eV (meV)
   1.6    -10.3459    -10.3916
   0.8    -10.3977    -10.5404
   0.4    -10.4108    -11.2708
   0.2    -10.4141    -13.3750
   0.1    -10.4149    -23.0000
error ratio h=0.2 to h=0.1: 3.997
best h from the worst-case rounding bound: 2.01
raw edges, no averaging: h=0.02 -5949.0 meV, h=0.01 -11880.9 meV
300 K, 16 atoms: mode sum -18.684 meV, all modes together -18.683 meV
54 atoms, 159 modes, h=0.1: largest relative mismatch of c 1.0e-05
gap shift at 0 K: -12.47 meV; gap 1.5362 eV
gap shift at 300 K: -24.70 meV; gap 1.5240 eV
gap shift at 400 K: -31.53 meV; gap 1.5172 eV
mean slope 300-400 K: -0.0683 meV/K
N, atoms, shift at 0 K (meV), shift at 300 K (meV)
  1    2      6.779     11.449
  2   16    -10.415    -18.684
  3   54    -12.467    -24.702
  4  128    -13.585    -27.993
  5  250    -14.367    -30.141
line in 1/N through N=3,4: 0 K -16.94 meV, 300 K -37.87 meV
line in 1/N through N=4,5: 0 K -17.49 meV, 300 K -38.73 meV
neglected effects on the gap:
  beyond quadratic, 300 K, 16 atoms: 0.76 +- 0.04 meV
  expansion, 6e-06/K over 300 K, slope -15.04 eV: -27.08 meV
  phonon energy in denominators, 0 K, 54 atoms: 0.37 meV
  spin-orbit 0.35 eV, 54 atoms: 0 K -0.93 meV, 300 K -1.08 meV
  polar coupling, eps 11.0, 13.0, masses 0.120, 0.438 m_e: -9.76 meV
  inside the triplet: 16 atoms -177.7 meV, 54 atoms -52.6 meV
```
